# Electron Scattering by Straight Dislocations: Parallel Arrays and Random Orientations

Free electrons of mass $m$, charge $-e$ and density $n$ fill a Fermi sphere of radius $k_F$, with $k_BT\ll E_F$. They scatter elastically from straight, independent dislocations at random positions, whose total line length per volume is $N$. A line along $z$ has a potential $v(x,y)$ that does not depend on $z$, with transform
$$U(\mathbf q)=\int d^2r\,v(\mathbf r)\,e^{i\mathbf q\cdot\mathbf r},\qquad \mathbf q=\mathbf k-\mathbf k'.$$
We write $k_z=k_F\mu$ and $\kappa=k_F\sqrt{1-\mu^2}$ for the wave-vector components along and across the line. Angle brackets denote an average over the surface of the Fermi sphere.

## (a) Parallel lines: which momentum can be lost?

**Question.** All lines lie along $z$. Find the scattering matrix element and the resistivity along $z$.

**Solution.** Take a sample of cross-section $S$ and length $L_z$, with $NS$ lines at positions $\mathbf R_a$. For normalized plane waves,
$$\langle\mathbf k'|V|\mathbf k\rangle=\frac1{SL_z}\int dz\,e^{i(k_z-k_z')z}\sum_a e^{i\mathbf q\cdot\mathbf R_a}U(\mathbf q)
=\frac{\delta_{k_zk_z'}}{S}\,U(\mathbf q)\sum_a e^{i\mathbf q\cdot\mathbf R_a}.$$
In the squared modulus, cross terms between different lines average to zero for $\mathbf q\neq0$. The $NS$ diagonal terms leave
$$\overline{|\langle\mathbf k'|V|\mathbf k\rangle|^2}=\frac{N}{S}|U(\mathbf q)|^2\,\delta_{k_zk_z'} .$$

Hence $q_z=0$. This does not depend on weak scattering: $\dot p_z=-\partial V/\partial z=0$ as an operator equation. A current along $z$ therefore persists without a field, so $\rho_{zz}=0$. If a field $E_z$ is applied, the mean momentum obeys $\dot p_z=-eE_z$ and the current grows as $ne^2E_zt/m$. A steady state needs another scattering mechanism, which part (e) supplies.

## (b) The momentum-loss tensor

**Question.** Displace the Fermi sphere rigidly by a drift velocity $\mathbf u$. Find the rate of momentum loss and its form for parallel lines.

**Solution.** To first order, $\varepsilon_{\mathbf k-m\mathbf u/\hbar}=\varepsilon_k-\hbar\mathbf k\cdot\mathbf u$, so
$$f_{\mathbf k}=f_0+(-f_0')\,\hbar\mathbf k\cdot\mathbf u .$$
Let $W$ be the golden-rule rate, which is symmetric in $\mathbf k,\mathbf k'$. The Pauli factors then cancel: $f_{\mathbf k}(1-f_{\mathbf k'})-f_{\mathbf k'}(1-f_{\mathbf k})=f_{\mathbf k}-f_{\mathbf k'}$. With two spins and volume $\Omega$, the momentum lost per volume and time is
$$F_i=\frac2\Omega\sum_{\mathbf k\mathbf k'}W\hbar k_i(f_{\mathbf k}-f_{\mathbf k'})
=\frac1\Omega\sum_{\mathbf k\mathbf k'}W(-f_0')\hbar^2q_iq_ju_j .$$
The second form uses energy conservation and the mean of the sum with its copy in which $\mathbf k$ and $\mathbf k'$ are exchanged. Repeated indices are summed.

Define $F_i=nm\Gamma_{ij}u_j$. The density of states per spin is $g=mk_F/(2\pi^2\hbar^2)$ and $n=k_F^3/(3\pi^2)$, so $g\hbar^2/(nm)=3/(2k_F^2)$ and
$$\Gamma_{ij}=\frac3{2k_F^2}\Big\langle\sum_{\mathbf k'}W q_iq_j\Big\rangle .$$
Force balance is $-ne\mathbf E=nm\Gamma\mathbf u$. With $\mathbf j=-ne\mathbf u$ this gives $\mathbf E=\rho\,\mathbf j$, where $\rho=m\Gamma/(ne^2)$.

Since $q_z=0$, every component of $\Gamma$ with an index $z$ vanishes. The remaining symmetric block has principal values $\Gamma_1,\Gamma_2$:
$$\Gamma=\mathrm{diag}(\Gamma_1,\Gamma_2,0),\qquad \Gamma_\perp\equiv\tfrac12(\Gamma_1+\Gamma_2).$$
For an axially symmetric line of direction $\mathbf n$, $\Gamma_{ij}=\Gamma_\perp(\delta_{ij}-n_in_j)$. A current at angle $\theta$ to the lines then has the loss $\Gamma_\perp\sin^2\theta$ along itself.

## (c) The perpendicular value

**Question.** Express $\Gamma_\perp$ through $U$ for an axially symmetric line.

**Solution.** With $k_z$ fixed, the final states are summed by $S\int d^2k'/(2\pi)^2$. The energy delta function gives $\int\kappa'd\kappa'\,\delta[\hbar^2(\kappa^2-\kappa'^2)/2m]=m/\hbar^2$. Thus
$$\sum_{\mathbf k'}W(\cdots)=\frac{2\pi}{\hbar}\frac{N}{4\pi^2}\frac m{\hbar^2}\int_0^{2\pi}d\varphi\,|U|^2(\cdots)
=\frac{Nm}{2\pi\hbar^3}\int_0^{2\pi}d\varphi\,|U|^2(\cdots).$$
The transport rate on a ring of radius $\kappa$ is
$$\frac1{\tau(\kappa)}=\frac{Nm}{2\pi\hbar^3}\int_0^{2\pi}d\varphi\,(1-\cos\varphi)|U(q)|^2,\qquad q=2\kappa\sin\frac\varphi2 .$$
Because $q^2=2\kappa^2(1-\cos\varphi)$, half the trace of $\Gamma$ is
$$\Gamma_\perp=\frac3{4k_F^2}\left\langle\frac{2\kappa^2}{\tau}\right\rangle=\frac32\left\langle\frac{1-\mu^2}{\tau(\kappa)}\right\rangle .$$

The angular integrals reduce to one over $q$. Each $q$ occurs at two angles, so $d\varphi\to4\,dq/\sqrt{4\kappa^2-q^2}$. Also $d\mu=\kappa\,d\kappa/(k_F\sqrt{k_F^2-\kappa^2})$ in magnitude. With $s=\kappa^2$, any function $F(q)$ obeys
$$\Big\langle\int d\varphi\,F\Big\rangle=\int_0^{2k_F}\!dq\,\frac{F(q)}{k_F}\int_{q^2/4}^{k_F^2}\!\frac{ds}{\sqrt{(k_F^2-s)(s-q^2/4)}}
=\frac\pi{k_F}\int_0^{2k_F}\!dq\,F(q),$$
because the inner integral is $\pi$. Setting $F=q^2|U|^2$,
$$\Gamma_\perp=\frac{3Nm}{8\hbar^3k_F^3}\int_0^{2k_F}q^2|U(q)|^2dq .$$
For constant $U$ the integral is $8k_F^3U^2/3$ and $\Gamma_\perp=NmU^2/\hbar^3$. This equals $1/\tau$, as it must when $\tau$ is the same on every ring.

## (d) Random orientations

**Question.** Keep $N$ fixed and distribute the line directions uniformly. Find the averaged tensor, and decide whether the rigid shift solves the transport problem.

**Solution.** For axial lines, isotropy and $n_in_i=1$ give $\overline{n_in_j}=\delta_{ij}/3$, so
$$\overline{\Gamma}_{ij}=\Gamma_\perp\left(\delta_{ij}-\tfrac13\delta_{ij}\right)=\tfrac23\Gamma_\perp\delta_{ij}.$$
If $\Gamma_1\neq\Gamma_2$, the average over all rotations is still isotropic and keeps the trace. Its diagonal value is $(\Gamma_1+\Gamma_2)/3$, again $\tfrac23\Gamma_\perp$. The missing third is the direction in which each line takes no momentum.

Suppose that all orientations are mixed within one mean free path. Their collision operators then add, and the sum $\overline C$ commutes with rotations. The vector $\overline C\mathbf k$ is unchanged by rotations about $\mathbf k$, so it is parallel to $\mathbf k$. Its coefficient $\lambda$ is the same for all directions on the Fermi sphere:
$$\overline C\,\mathbf k=\lambda\mathbf k,\qquad \lambda=\tfrac23\Gamma_\perp .$$
The value follows from $\Gamma_{ij}=(3/k_F^2)\langle k_i(Ck)_j\rangle$, the form of $\Gamma$ before symmetrization. A field drives a deviation proportional to $\mathbf k$, so the rigid shift is the exact linear response of this elastic model.

A three-dimensional golden rule gives the same factor. For a line along $\mathbf n$, the squared integral along its length, per unit length, is $2\pi\delta(\mathbf q\cdot\mathbf n)$. Its orientation average is $2\pi\cdot\frac12\int_{-1}^1dc\,\delta(qc)=\pi/q$. With $c=\cos\Theta$ now the cosine of the scattering angle,
$$\lambda=\frac{2\pi}\hbar\,\pi N\,\frac{mk_F}{8\pi^3\hbar^2}\,2\pi\int_{-1}^1dc\,(1-c)\frac{|U|^2}q
=\frac{Nmk_F}{2\hbar^3}\int_{-1}^1dc\,(1-c)\frac{|U|^2}q .$$
Here $1-c=q^2/(2k_F^2)$ and $|dc|=q\,dq/k_F^2$, so
$$\lambda=\frac{Nm}{4\hbar^3k_F^3}\int_0^{2k_F}q^2|U|^2dq=\frac23\Gamma_\perp .$$

A numerical test used the uneven line $|U|^2\propto(1+0.5q_x^2+0.15q_y^2)^{-2}$, with $q$ in units of $k_F$. In reduced units $\Gamma_1=0.3095$ and $\Gamma_2=0.4591$, so the predicted eigenvalue is $0.2562$. For two different directions of $\mathbf k$, the averaged operator returned this multiple of $\mathbf k$ within $3\times10^{-6}$ in each component.

## (e) The true response of a parallel array

**Question.** Return to parallel, axially symmetric lines and add isotropic elastic background scattering of rate $\gamma_0$. Is $\Gamma_\perp$ the true perpendicular increment?

**Solution.** Write $f=f_0+(-f_0')\psi$. With velocity $\mathbf w=\hbar\mathbf k/m$, the steady Boltzmann equation is
$$C\psi+\gamma_0(\psi-\langle\psi\rangle)=-e\mathbf E\cdot\mathbf w .$$
For a field along $z$, $\psi\propto k_z$ has zero mean and $Ck_z=0$. Hence $\psi=-eE_zw_z/\gamma_0$ and
$$\sigma_{zz}=\frac{ne^2}{m\gamma_0}.$$
The lines leave the resistivity along $z$ at its background value. This uses $w_z\propto k_z$, which holds on a spherical Fermi surface; part (g) returns to this limit.

For a field along $x$, $\psi\propto\kappa\cos\varphi$ on each ring. Scattering through $s$ and $-s$ is equally likely, so $\cos(\varphi+s)$ averages to $\cos\varphi\cos s$ and $C$ multiplies $\psi$ by $1/\tau(\kappa)$. Each ring responds independently:
$$\sigma_\perp=\frac{ne^2}m\,\frac32\left\langle\frac{1-\mu^2}{\gamma_0+1/\tau(\kappa)}\right\rangle .$$
The weight $\frac32(1-\mu^2)$ has mean 1. Since $1/x$ is convex, Jensen's inequality gives
$$\rho_\perp\le\frac m{ne^2}(\gamma_0+\Gamma_\perp),$$
with equality if $\tau$ is the same on all rings. The rigid shift overestimates the loss because the true distribution carries more current on weakly scattered rings.

For strong background, let $M=\frac32\langle(1-\mu^2)/\tau^2\rangle$. Expanding $\sigma_\perp$ in $1/(\gamma_0\tau)$ and inverting,
$$\frac{ne^2}m\rho_\perp=\gamma_0+\Gamma_\perp-\frac{M-\Gamma_\perp^2}{\gamma_0}+\cdots .$$
The first-order increment is $\Gamma_\perp$. In the opposite limit, $\gamma_0\to0$, the Boltzmann equation gives the effective rate $1/[\frac32\langle(1-\mu^2)\tau\rangle]\le\Gamma_\perp$. This leaves out quantum interference, which would eventually localize the motion across a perfectly $z$-independent array without background. The factor $2/3$ therefore relates the random mixture to the rigid-shift perpendicular value. Relative to the Boltzmann value of a clean parallel array, the ratio is at least $2/3$.

## (f) A strong core and its numbers

**Question.** Model the core as a repulsive cylinder of radius $R=0.20$ nm and height $V_0=4$ eV in a copper-like electron gas. Find the resistivities.

**Solution.** Expand the wave in angular orders $\ell$. Outside the core the radial function is $e^{i\delta_\ell}(\cos\delta_\ell J_\ell-\sin\delta_\ell Y_\ell)$. Subtracting the plane-wave part $J_\ell$ leaves $ie^{i\delta_\ell}\sin\delta_\ell(J_\ell+iY_\ell)$. The large-distance form of the outgoing function gives the scattering width per angle
$$\frac{d\Lambda_{\rm tot}}{d\varphi}=\frac2{\pi\kappa}\Big|\sum_\ell a_\ell e^{i\ell\varphi}\Big|^2,\qquad a_\ell=e^{i\delta_\ell}\sin\delta_\ell .$$
Weighting by $1-\cos\varphi$ and integrating gives
$$\kappa\Lambda=4\sum_\ell\left[|a_\ell|^2-\mathrm{Re}(a_\ell^*a_{\ell+1})\right]=2\sum_\ell|a_\ell-a_{\ell+1}|^2 .$$
As $a_\ell=(e^{2i\delta_\ell}-1)/2i$, this is
$$\kappa\Lambda=2\sum_{\ell=-\infty}^{\infty}\sin^2(\delta_\ell-\delta_{\ell+1}).$$

Inside, let $p^2=\kappa^2-2mV_0/\hbar^2$. The radial function $B_\ell(r)$ is $J_\ell(pr)$ for $p^2>0$ and $I_\ell(|p|r)$ for $p^2<0$. Continuity of value and slope at $R$ gives
$$\tan\delta_\ell=\frac{\kappa J_\ell'(\kappa R)B_\ell(R)-B_\ell'(R)J_\ell(\kappa R)}{\kappa Y_\ell'(\kappa R)B_\ell(R)-B_\ell'(R)Y_\ell(\kappa R)} .$$
For independent lines $1/\tau=N(\hbar\kappa/m)\Lambda$. This replaces the golden-rule rate in parts (c) to (e), so
$$\frac{\rho_\perp^{\rm shift}}N=\frac\hbar{ne^2}\,\frac32\langle(1-\mu^2)\kappa\Lambda\rangle .$$

A rough lattice parameter of 0.361 nm, with four atoms per cubic cell and one electron per atom, gives $n=8.50\times10^{22}$ cm$^{-3}$, $k_F=13.6$ nm$^{-1}$ and $E_F=7.05$ eV. The prefactor is $\hbar/(ne^2)=4.83\times10^{-20}\ \Omega\,$cm$^3$, and the weighted mean of $\kappa\Lambda$ is 2.306. Therefore
$$\frac{\rho_\perp^{\rm shift}}N=4.83\times10^{-20}\times2.306=1.11\times10^{-19}\ \Omega\,\mathrm{cm}^3,$$
and random orientations give two thirds of this, $7.43\times10^{-20}\ \Omega\,$cm$^3$. Without background, the true parallel array has an effective $\kappa\Lambda$ of 2.186 and $\rho_\perp/N=1.06\times10^{-19}\ \Omega\,$cm$^3$. The random value is 0.703 of that.

At $N=10^{11}$ cm$^{-2}$ the rigid-shift perpendicular resistivity is 0.0111 $\mu\Omega\,$cm and the random value is 0.0074 $\mu\Omega\,$cm. With a rough room-temperature background of 1.7 $\mu\Omega\,$cm, the perpendicular increment of the parallel array is 0.9996 of the rigid-shift value: the first-order limit of part (e) applies. In this limit the background fixes the electron distribution and the losses of separate lines add. The random value therefore holds even though the line spacing, 32 nm, is close to the mean free path, 39 nm. The Born value of $\Gamma_\perp$ for this core is 4.6% above the phase-shift value. Since $mV_0R/(\hbar^2k_F)\approx0.8$ is not small, this closeness cannot be assumed for other cores.

## (g) What real lines change

**Question.** Which departures from the model restore loss along the line, and how does the example compare with a copper interconnect?

**Solution.** *Tilt.* A current at $5^\circ$ to the lines has $\sin^25^\circ=0.0076$ of the perpendicular loss.

*Finite length.* Cut the lines into independent segments of length $L$ with abrupt ends. Per unit length, $2\pi\delta(q_z)$ becomes $4\sin^2(q_zL/2)/(q_z^2L)$. Pairs of points on the Fermi sphere have differences distributed as $d^3q/q$ for $q<2k_F$. The longitudinal weight $q_z^2$ cancels the denominator, and for long segments $\sin^2$ averages to $1/2$. Integrating over $q_z$, with $q$ now the perpendicular transfer,
$$\frac{\Gamma_{zz}}{\Gamma_\perp}\simeq\frac{(8\pi/L)\int_0^{2k_F}q\,\mathrm{arcosh}(2k_F/q)|U|^2dq}{2\pi^2\int_0^{2k_F}q^2|U|^2dq}.$$
This falls as $1/L$. For $L=30$ nm both this formula and the full Born integral give 0.010. Real dislocations cannot end inside a crystal, so the cuts only model lost coherence along the line. A continuous line with randomly directed sideways steps of 0.255 nm at the same spacing gives about 0.6 of this value in the Born estimate.

*Atomic periodicity.* Multiply the core potential by $1+\eta\cos Gz$, with $G=2\pi/b$ and the period taken equal to the Burgers length, $b=0.255$ nm. Each sideband $q_z=\pm G$ has strength $\eta^2/4$, so
$$\frac{\Gamma_{zz}}{\Gamma_\perp}=\eta^2\,\frac{\int_0^{\sqrt{4k_F^2-G^2}}qG^2(q^2+G^2)^{-1/2}|U|^2dq}{\int_0^{2k_F}q^2|U|^2dq},$$
where $\Gamma_\perp$ is the unmodulated value. The process is allowed because $G=24.6$ nm$^{-1}$ is below $2k_F=27.2$ nm$^{-1}$. For a chosen $\eta=0.2$ the ratio is 0.090, the largest of these three longitudinal corrections. The period $b$ suits a screw line; an edge line in an fcc metal has period $\sqrt3\,b$, for which the same formula gives 0.056. It is a free-electron Born estimate; Bloch states could change it.

*Fermi-surface shape.* On a non-spherical Fermi surface the velocity $w_z$ varies along a contour of fixed $k_z$, so scattering that conserves $k_z$ still changes the current along the line. When the background dominates, even straight $z$-independent lines then add resistivity along $z$, in proportion to $\langle\sum_{\mathbf k'}W(w_z-w_z')^2\rangle$. In a crude fcc tight-binding band with copper-like necks, the ratio of this increment to the perpendicular one lies between about 0.1 and 1. It depends on line direction and core and is sensitive to the necks. In real copper this effect may therefore exceed the three corrections above.

*Strain field.* Take an edge dislocation whose Burgers vector has length $b$ and lies along $x$, in a metal of Poisson ratio $\nu$. At polar angle $\theta$ from $x$, isotropic elasticity gives a dilation of magnitude $b(1-2\nu)|\sin\theta|/[2\pi(1-\nu)r]$. Local neutrality turns a dilation $\Delta$ into a potential $\frac23E_F\Delta$, since $E_F\propto n^{2/3}$. The transform of $\sin\theta/r$ is $2\pi i\sin\theta_q/q$, hence
$$|U|=\frac{A|\sin\theta_q|}q,\qquad A=\frac23E_Fb\,\frac{1-2\nu}{1-\nu}.$$
With a rough $\nu=0.34$, $A=0.58$ eV nm. The angular means $\overline{\sin^4\theta_q}=3/8$ and $\overline{\sin^2\theta_q\cos^2\theta_q}=1/8$ make $\Gamma_{yy}=3\Gamma_{xx}$, while $\Gamma_{zz}$ stays zero. The mean perpendicular loss is 5% of the core value, with interference between core and strain left out. This is only a rough estimate: $q^2|U|^2$ does not fall with $q$, so all transfers up to $2k_F$ contribute, while local neutrality assumes slowly varying strain. Static Lindhard screening at finite $q$ roughly halves the loss, to about 2.6% of the core value.

*The interconnect.* The specific resistivity found here has the rough size known for copper, $10^{-19}\ \Omega\,$cm$^3$, but the core parameters were chosen, so this is no prediction. Dislocations in copper also split into two partials bounding a stacking fault roughly 1 to 3 nm wide, which a single cylinder of radius 0.20 nm does not represent. The density $10^{11}$ cm$^{-2}$ belongs to heavily deformed metal; annealed copper has far fewer dislocations. Real interconnects also have surfaces. For a film of thickness $d$ with fully diffuse surfaces and the current in its plane, an electron leaving a surface regains the fraction $1-e^{-x/(\lambda_0c)}$ of its bulk response at depth $x$, where $\lambda_0$ is the mean free path and $c$ the direction cosine to the normal. Averaging over depth,
$$\frac{\rho_0}{\rho}=\frac32\int_0^1dc\,(1-c^2)\left[1-\frac{\lambda_0c}d\left(1-e^{-d/(\lambda_0c)}\right)\right].$$
For $\lambda_0=38.7$ nm and $d=100$ nm the increment is 0.28 $\mu\Omega\,$cm, about 38 times the random-dislocation value. In this example, aligning the randomly oriented dislocations with the current would lower the resistivity by less than 1% of the background value. The remaining inputs and estimates are in the numerical output.

## Table of computed values

```
Lattice parameter, rough input: 0.361 nm
Poisson ratio, rough input: 0.34
Background resistivity, rough input: 1.7 uohm cm
Core radius, chosen: 0.2 nm
Core barrier, chosen: 4 eV
Dislocation density, chosen: 1e+11 cm^-2
Electron density: 8.5023e+22 cm^-3
Fermi wave number: 13.604 nm^-1
Fermi energy: 7.0507 eV
Burgers length: 0.25527 nm
Resistivity unit hbar/(n e^2): 4.8319e-20 ohm cm^3
Shifted-sphere mean of kappa*Lambda: 2.3055
True parallel-array effective kappa*Lambda: 2.1858
Specific rho, perpendicular shifted sphere: 1.114e-19 ohm cm^3
Specific rho, random orientations: 7.4268e-20 ohm cm^3
Specific rho, true perpendicular, no background: 1.0561e-19 ohm cm^3
Random / true perpendicular, no background: 0.7032
3D golden-rule random / perpendicular: 0.66667
Uneven test line: Gamma_xx: 0.30946 (reduced)
Uneven test line: Gamma_yy: 0.45912 (reduced)
Boltzmann test: sigma_zz * background rate: 1
Shifted-sphere perpendicular rho at chosen density: 0.01114 uohm cm
Random-orientation rho at chosen density: 0.0074268 uohm cm
Perpendicular increment with background: 0.011136 uohm cm
That increment / shifted-sphere value: 0.99964
Born / phase-shift perpendicular value: 1.0461
Edge strain amplitude A: 0.58175 eV nm
Edge strain / core perpendicular value: 0.051229
Edge strain Gamma_yy / Gamma_xx: 3
Line tilt, chosen: 5 degrees
Tilted-line / perpendicular loss: 0.0075961
Segment length, chosen: 30 nm
Segment longitudinal / perpendicular loss, Born: 0.010111
Long-segment formula for that ratio: 0.010082
Core modulation, chosen: 0.2
Line reciprocal period G: 24.614 nm^-1
Twice Fermi wave number: 27.207 nm^-1
Periodic-core longitudinal / perpendicular loss, Born: 0.090332
Mean line spacing: 31.623 nm
Fermi wavelength: 0.46188 nm
Temperature, chosen: 300 K
Thermal energy / Fermi energy: 0.0036666
Background mean free path: 38.665 nm
Film thickness, chosen: 100 nm
Diffuse-surface resistivity increment: 0.28305 uohm cm
```
